# Bound state at the junction of a hard-wall T-shaped quantum wire: a program that tests the result

```python
# Bound state of a T-shaped quantum wire with hard walls and equal arm width W.
# Result under test: exactly one bound state, energy = eps * E1, eps near 0.81,
# where E1 = hbar^2 pi^2 / (2 m W^2) is the lowest subband threshold.
# Geometry (lengths in W): bar 0<y<1, all x; stem |x|<1/2, y<0.
# The amplitudes a_n of the stem modes sqrt(2) cos((2n-1) pi x) on the opening
# obey D(eps) a = 0, where D is the jump of the normal derivative there.
# Independent road: finite-difference diagonalization of the whole T.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh

PI = np.pi
BAR_MODES = 8000


def matching_matrix(eps, n_modes):
    k2 = eps * PI**2
    n = np.arange(1, n_modes + 1)
    b = (2 * n - 1) * PI
    sign = (-1.0) ** (n - 1)
    kappa = np.sqrt(b**2 - k2)
    jpi = np.arange(1, BAR_MODES + 1) * PI
    alpha = np.sqrt(jpi**2 - k2)
    v = (sign * b)[:, None] / (b[:, None]**2 + alpha[None, :]**2)
    weight = 4 * jpi**2 * (1 + np.exp(-alpha)) / alpha
    return np.diag(kappa * (1 + 1 / np.tanh(kappa))) - (v * weight) @ v.T


def lowest(eps, n_modes):
    return np.linalg.eigvalsh(matching_matrix(eps, n_modes))[0]


def root(n_modes):
    return brentq(lowest, 0.5, 0.95, args=(n_modes,), xtol=1e-11)


def minus_laplacian(mask, h):
    """Five-point operator on the True nodes; zero value elsewhere."""
    index = -np.ones(mask.shape, dtype=int)
    size = int(mask.sum())
    index[mask] = np.arange(size)
    rows, cols = [], []
    for p, q in ((index[:-1], index[1:]), (index[:, :-1], index[:, 1:])):
        both = (p >= 0) & (q >= 0)
        rows.append(p[both])
        cols.append(q[both])
    r, c = np.concatenate(rows), np.concatenate(cols)
    link = coo_matrix((np.ones(len(r)), (r, c)), shape=(size, size))
    return (diags(np.full(size, 4.0)) - link - link.T).tocsc() / h**2


def grid_T(n, arm=5):
    """Two lowest levels (units of E1) and ground state, spacing 1/n."""
    half = n // 2
    ix = np.arange(-(arm * n + half) + 1, arm * n + half)
    iy = np.arange(-arm * n + 1, n)
    X, Y = np.meshgrid(ix, iy, indexing="ij")
    mask = (Y > 0) | (np.abs(X) < half)
    start = np.ones(int(mask.sum()))
    val, vec = eigsh(minus_laplacian(mask, 1 / n), k=2,
                     sigma=0.7 * PI**2, v0=start)
    order = np.argsort(val)
    psi = np.zeros(mask.shape)
    psi[mask] = vec[:, order[0]]
    return val[order] / PI**2, psi, X, Y


# --- matrix elements against direct Fourier quadrature -------------------
eps_test = 0.7
node, wt = np.polynomial.legendre.leggauss(10)
q = (np.arange(2000)[:, None] + 0.5 * (node + 1)[None, :]).ravel()
wq = np.tile(0.5 * wt, 2000)
gamma = np.sqrt(q**2 - eps_test * PI**2 + 0j)
kernel = (gamma / np.tanh(gamma)).real


def mode_transform(b):
    return (np.sinc((b - q) / (2 * PI)) + np.sinc((b + q) / (2 * PI))) / 2**0.5


D3 = matching_matrix(eps_test, 3)
quad_error = 0.0
for i in range(3):
    for j in range(3):
        bi, bj = (2 * i + 1) * PI, (2 * j + 1) * PI
        m = np.sum(wq * mode_transform(bi) * mode_transform(bj) * kernel) / PI
        if i == j:
            m += np.sqrt(bi**2 - eps_test * PI**2)
        quad_error = max(quad_error, abs(m - D3[i, j]))
# the cut of the integral at q = 2000 leaves a tail of up to about 4e-5
assert quad_error < 1e-4

# --- existence and monotonic fall of the lowest eigenvalue ---------------
eps_edge = 1 - 1e-8
edge_limit = PI * np.sqrt(1 - eps_edge) * matching_matrix(eps_edge, 1)[0, 0]
assert abs(edge_limit + 8) < 0.01
scan = [lowest(e, 20) for e in np.linspace(0, 0.99, 34)]
assert scan[0] > 0 and np.all(np.diff(scan) < 0)

# --- convergence with the number of stem modes ---------------------------
counts = [1, 2, 5, 10, 20, 40, 80, 160]
roots = {n: root(n) for n in counts}
assert np.all(np.diff([roots[n] for n in counts]) < 0)
ratio = (roots[40] - roots[80]) / (roots[80] - roots[160])
corner_ratio = 2 ** (4 / 3)
assert abs(ratio / corner_ratio - 1) < 0.1
eps = roots[160] - (roots[80] - roots[160]) / (corner_ratio - 1)

# --- whole T on grids; corner error h^(4/3) and smooth error h^2 ---------
grids = [16, 32, 64]
levels = []
for n in grids:
    val, psi, X, Y = grid_T(n)
    threshold = (2 * n * np.sin(PI / (2 * n)))**2 / PI**2
    assert val[0] < threshold < val[1]      # one state below the continuum
    levels.append(val[0])
hs = 1 / np.array(grids)
fit = np.column_stack([np.ones(3), hs**(4 / 3), hs**2])
eps_grid = np.linalg.solve(fit, levels)[0]
# higher corner terms remain in the three-grid extrapolation
assert abs(eps_grid - eps) < 3e-4
assert 0.80 < eps < 0.82

# --- shape of the state --------------------------------------------------
kappa1 = PI * np.sqrt(1 - eps)
n = grids[-1]
mid = np.where(Y[0] == n // 2)[0][0]
p2 = psi[np.where(X[:, 0] == 2 * n)[0][0], mid]
p3 = psi[np.where(X[:, 0] == 3 * n)[0][0], mid]
kappa_grid = np.log(p2 / p3)
assert abs(kappa_grid / kappa1 - 1) < 0.02
density = psi**2 / np.sum(psi**2)
wy = np.where(Y < 0, 1.0, np.where(Y == 0, 0.5, 0.0))
stem_grid = np.sum(density * wy)
wx = np.where(abs(X) < n // 2, 1.0, np.where(abs(X) == n // 2, 0.5, 0.0))
square_grid = np.sum(density * (1 - wy) * wx)
N = 80
a = np.linalg.eigh(matching_matrix(roots[N], N))[1][:, 0]
d = 1e-4
slope = a @ (matching_matrix(roots[N] + d, N)
             - matching_matrix(roots[N] - d, N)) @ a / (2 * d * PI**2)
kap = np.sqrt(((2 * np.arange(1, N + 1) - 1)**2 - roots[N]) * PI**2)
stem_modes = np.sum(a**2 / (2 * kap)) / (-slope)
assert abs(stem_modes - stem_grid) < 5e-3

# --- one-mode equation, term by term -------------------------------------
e1 = roots[1]
k1 = PI * np.sqrt(1 - e1)
left = k1 * (1 + 1 / np.tanh(k1))
first = 4 * (1 + np.exp(-k1)) / (k1 * (2 - e1)**2)

# --- worked example: round parameters ------------------------------------
mass, width, barrier, gap, permittivity = 0.07, 10.0, 0.3, 1.5, 13.0
h2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2
E1 = h2m * PI**2 / width**2 * 1e3
binding = (1 - eps) * E1


def well_level(w, h):
    """Lowest level (eV) of a finite well of width w on a grid."""
    centre = np.arange(-10 + h / 2, w + 10, h)
    v = np.where((centre > 0) & (centre < w), 0.0, barrier)
    v = 0.5 * (v[1:] + v[:-1])
    return eigh_tridiagonal(2 * h2m / h**2 + v,
                            np.full(len(v) - 1, -h2m / h**2),
                            select="i", select_range=(0, 0))[0][0]


def soft_T(w_stem, h):
    """Threshold and ground level (eV) of the T with finite barriers."""
    xc = np.arange(-50 + h / 2, 50, h)
    yc = np.arange(-45 + h / 2, 20, h)
    XC, YC = np.meshgrid(xc, yc, indexing="ij")
    inside = ((YC > 0) & (YC < width)) | (
        (YC < 0) & (XC > -width / 2) & (XC < -width / 2 + w_stem))
    v = np.where(inside, 0.0, barrier)
    v = 0.25 * (v[1:, 1:] + v[:-1, 1:] + v[1:, :-1] + v[:-1, :-1])
    H = h2m * minus_laplacian(np.ones(v.shape, bool), h) + diags(v.ravel())
    ground = eigsh(H.tocsc(), k=1, sigma=0.0, v0=np.ones(v.size))[0][0]
    return min(well_level(width, h), well_level(w_stem, h)), ground


def well_condition(E):
    k = np.sqrt(E / h2m)
    return k * np.tan(k * width / 2) - np.sqrt((barrier - E) / h2m)


well_exact = brentq(well_condition, 1e-6, 0.999 * E1 / 1e3)
thr_c, ground_c = soft_T(width, 1.0)
thr_f, ground_f = soft_T(width, 0.5)
assert abs(thr_f - well_exact) < 5e-4       # second-order grid error
soft_binding = (thr_f - ground_f) * 1e3
soft_shift = soft_binding - (thr_c - ground_c) * 1e3
assert abs(soft_shift) < 0.5
assert 0 < soft_binding < binding
thr_w, ground_w = soft_T(width + 0.5, 0.5)
wide_binding = (thr_w - ground_w) * 1e3
assert wide_binding < soft_binding
coulomb = const.value("Rydberg constant times hc in eV") * 1e3
coulomb *= mass / permittivity**2
kT = const.k / const.e * 1e3

print("HARD-WALL T, energies in units of E1, lengths in units of W")
print(f"largest matrix-element difference, sum vs quadrature: {quad_error:.1e}")
print(f"alpha_1 * D_11 just below threshold: {edge_limit:.4f}")
for c in counts:
    print(f"eps with {c:3d} stem modes (upper bound): {roots[c]:.6f}")
print(f"error ratio on doubling modes: {ratio:.3f}")
print(f"ratio expected from corners, 2^(4/3): {corner_ratio:.3f}")
print(f"eps extrapolated in mode number: {eps:.5f}")
for g, e in zip(grids, levels):
    print(f"eps on grid with {g} steps per W: {e:.5f}")
print(f"eps extrapolated from grids: {eps_grid:.5f}")
print(f"second level in closed box, finest grid: {val[1]:.4f}")
print(f"one-mode root: kappa_1 W = {k1:.4f}")
print(f"one-mode root: kappa_1(1+coth kappa_1) = {left:.4f}")
print(f"one-mode root: j=1 term = {first:.4f}, all j>1 = {left-first:.4f}")
print(f"amplitude ratios a2/a1, a3/a1: {a[1]/a[0]:.4f}, {a[2]/a[0]:.4f}")
print(f"kappa_1 W from eps: {kappa1:.4f}; from grid state: {kappa_grid:.4f}")
print(f"decay length of amplitude: {1/kappa1:.4f} W")
print(f"probability in stem, modes: {stem_modes:.4f}; grid: {stem_grid:.4f}")
print(f"probability in junction square, grid: {square_grid:.4f}")
print(f"probability in both bar arms, grid: {1-stem_grid-square_grid:.4f}")
print("EXAMPLE WITH ROUND PARAMETERS")
print(f"mass: {mass} m_e; width: {width} nm; barrier: {barrier} eV")
print(f"hbar^2/(2m): {h2m:.4f} eV nm^2")
print(f"threshold E1: {E1:.2f} meV")
print(f"bound-state energy: {eps*E1:.2f} meV = {eps*E1*1e-3:.5f} eV")
print(f"binding energy: {binding:.2f} meV")
print(f"decay length: {width/kappa1:.2f} nm")
print("SIZE OF NEGLECTED EFFECTS")
print(f"finite barrier, threshold from well equation: {well_exact*1e3:.2f} meV")
print(f"finite barrier, threshold on 0.5 nm grid: {thr_f*1e3:.2f} meV")
print(f"finite barrier, bound-state energy: {ground_f*1e3:.2f} meV")
print(f"finite barrier, binding energy: {soft_binding:.2f} meV")
print(f"its shift from 1 nm to 0.5 nm grid: {soft_shift:.2f} meV")
print(f"finite barrier, stem 0.5 nm wider, binding: {wide_binding:.2f} meV")
print(f"assumed gap: {gap} eV; bound energy / gap: {eps*E1/gap/1e3:.4f}")
print(f"assumed relative permittivity: {permittivity}")
print(f"Coulomb scale (effective Rydberg): {coulomb:.2f} meV")
print("thermal energy at 4, 77, 300 K: "
      f"{4*kT:.2f}, {77*kT:.2f}, {300*kT:.2f} meV")
print(f"temperature where kT = hard-wall binding: {binding/kT:.0f} K")
print(f"temperature where kT = soft binding: {soft_binding/kT:.0f} K")
print("all tests passed")
```

Output:

```
HARD-WALL T, energies in units of E1, lengths in units of W
largest matrix-element difference, sum vs quadrature: 3.9e-05
alpha_1 * D_11 just below threshold: -7.9985
eps with   1 stem modes (upper bound): 0.814036
eps with   2 stem modes (upper bound): 0.808473
eps with   5 stem modes (upper bound): 0.805620
eps with  10 stem modes (upper bound): 0.804871
eps with  20 stem modes (upper bound): 0.804570
eps with  40 stem modes (upper bound): 0.804450
eps with  80 stem modes (upper bound): 0.804402
eps with 160 stem modes (upper bound): 0.804383
error ratio on doubling modes: 2.514
ratio expected from corners, 2^(4/3): 2.520
eps extrapolated in mode number: 0.80437
eps on grid with 16 steps per W: 0.80896
eps on grid with 32 steps per W: 0.80647
eps on grid with 64 steps per W: 0.80527
eps extrapolated from grids: 0.80437
second level in closed box, finest grid: 1.0321
one-mode root: kappa_1 W = 1.3548
one-mode root: kappa_1(1+coth kappa_1) = 2.9028
one-mode root: j=1 term = 2.6408, all j>1 = 0.2620
amplitude ratios a2/a1, a3/a1: -0.0834, 0.0348
kappa_1 W from eps: 1.3895; from grid state: 1.3865
decay length of amplitude: 0.7197 W
probability in stem, modes: 0.1793; grid: 0.1793
probability in junction square, grid: 0.5961
probability in both bar arms, grid: 0.2246
EXAMPLE WITH ROUND PARAMETERS
mass: 0.07 m_e; width: 10.0 nm; barrier: 0.3 eV
hbar^2/(2m): 0.5443 eV nm^2
threshold E1: 53.72 meV
bound-state energy: 43.21 meV = 0.04321 eV
binding energy: 10.51 meV
decay length: 7.20 nm
SIZE OF NEGLECTED EFFECTS
finite barrier, threshold from well equation: 33.07 meV
finite barrier, threshold on 0.5 nm grid: 33.25 meV
finite barrier, bound-state energy: 27.30 meV
finite barrier, binding energy: 5.96 meV
its shift from 1 nm to 0.5 nm grid: -0.13 meV
finite barrier, stem 0.5 nm wider, binding: 4.35 meV
assumed gap: 1.5 eV; bound energy / gap: 0.0288
assumed relative permittivity: 13.0
Coulomb scale (effective Rydberg): 5.64 meV
thermal energy at 4, 77, 300 K: 0.34, 6.64, 25.85 meV
temperature where kT = hard-wall binding: 122 K
temperature where kT = soft binding: 69 K
all tests passed
```
